# Quasiparticle weight of the three-dimensional electron gas in the G₀W₀ approximation: a program that tests the result

```python
# G0W0 for the unpolarized 3D electron gas at T=0, Hartree atomic units.
# Result under test: Z = 1/(1+a), a = -d Im Sigma(kF, i omega)/d omega at 0,
#   a = -(lam^2/pi) int z dz int du F_u Theta / (z^2 + lam F)^2.
# Symbols: kF Fermi momentum, lam = 1/(pi kF), z = q/(2 kF), u = nu/(q kF),
# F(z,u) = -chi0/N0 (Lindhard), eps = 1 + lam F/z^2, f = 1/eps - 1,
# Theta = atan((1+z)/u)+atan((1-z)/u), lg = ln[((z+1)^2+u^2)/((z-1)^2+u^2)],
# w = omega/kF^2, S = -Im(1/eps)/pi on the real axis, C = omega^2 coefficient.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
pi, geom, cat = np.pi, np.geomspace, np.concatenate
kf_of = lambda rs: (9*pi/4)**(1/3)/rs

def panels(edges, order=8):
    x, wt = leggauss(order)
    e = np.unique(edges)
    mid, half = (e[1:]+e[:-1])/2, (e[1:]-e[:-1])/2
    return (mid[:, None]+half[:, None]*x).ravel(), (half[:, None]*wt).ravel()

def series(x):
    # large-|x| series of g=(1-x^2)ln((x+1)/(x-1))+2x and of dg/dx
    y = 1/x; y2 = y*y; s = 0*y; d = 0*y
    for n in range(13, -1, -1):
        s = s*y2 + 4/((2*n+1)*(2*n+3)); d = d*y2 - 4/(2*n+3)
    return y*s, y2*d

theta = lambda z, u: np.arctan2(2*u, u*u+z*z-1)
logr = lambda z, u: np.log1p(4*z/((z-1)**2+u*u))

def lindhard(z, u):
    z, u = np.broadcast_arrays(np.atleast_1d(z)*1.0, np.atleast_1d(u)*1.0)
    lg, th = logr(z, u), theta(z, u)
    F = 0.5+(1-z*z+u*u)/(8*z)*lg-u*th/2
    Fu = u/(4*z)*lg-th/2
    big = z*z+u*u > 25
    g, gp = series(z[big]+1j*u[big])
    F[big] = g.real/(4*z[big]); Fu[big] = -gp.imag/(4*z[big])
    return F, Fu

# Lindhard function from the Fermi-sphere sum; derivative by finite differences
xg, wg = leggauss(300)
p, wp = (xg+1)/2, wg/2
for z, u in [(0.3, 0.4), (0.9, 0.2), (1.5, 1.0), (0.3, 6.0), (6.0, 1.0)]:
    gap = p[:, None]*xg+z
    direct = (wp*p*p) @ (gap/(u*u+gap*gap)) @ wg/(2*z)
    F1, Fu1 = lindhard(z, u)
    assert abs(F1[0]/direct-1) < 1e-9
    fd = (lindhard(z, u+1e-4)[0]-lindhard(z, u-1e-4)[0])/2e-4
    assert abs(fd[0]/Fu1[0]-1) < 1e-5
    for sg in (1, -1):   # angular integral of G0, energies in units q kF
        ang = wg @ (1/(1j*sg*u-(z+xg)))
        assert abs(ang+logr(z, u)/2+1j*sg*theta(z, u)) < 1e-9

z_edges = cat([[0, 1], geom(1e-5, 0.5, 15), 1-geom(1e-6, 0.5, 18),
               1+geom(1e-6, 1, 19), geom(2, 1000, 10)])
u_edges = cat([[0], geom(1e-6, 1e9, 46)])

def grid(order):
    z, wz = panels(z_edges, order); u, wu = panels(u_edges, order)
    Zc = z[:, None]
    return (Zc, wz, u, wu)+lindhard(Zc, u)

def slope(rs, g):
    Zc, wz, u, wu, F, Fu = g
    lam = 1/(pi*kf_of(rs))
    return -lam**2/pi*(wz @ (Zc*Fu*theta(Zc, u)/(Zc**2+lam*F)**2) @ wu)

G8 = grid(8)
Zc, wz, ug, wu, F, Fu = G8
rs = 4.0; kF = kf_of(rs); lam = 1/(pi*kF); dens = 3/(4*pi*rs**3)
a = slope(rs, G8); a6 = slope(rs, grid(6)); Zqp = 1/(1+a)
assert abs(a-a6) < 1e-6

def fcorr(z, u):
    Fv = lindhard(z, u)[0]
    return -lam*Fv/(z*z+lam*Fv)

# subtracted form, and the divergence when the jump of Theta is dropped
dtheta = lambda z, u: -(1+z)/((1+z)**2+u*u)-(1-z)/((1-z)**2+u*u)
f = -lam*F/(Zc**2+lam*F)
a_sub = -lam/pi*(wz @ ((f-fcorr(Zc, 0.0))*dtheta(Zc, ug)/Zc) @ wu)
assert abs(a_sub-a) < 1e-6
naive = -lam/pi*(wu @ (fcorr(1e-3, ug)*dtheta(1e-3, ug)))
assert abs(naive/(-lam)-1) < 1e-2

# self-energy at finite imaginary frequency (units kF^2)
unit, wunit = panels(cat([[0, 1], geom(1e-6, 0.5, 18), 1-geom(1e-6, 0.5, 18)]))
tail, wtail = panels(cat([[0], geom(1e-9, 1e6, 46)]))
def sigma_c(w):
    nu = cat([w*unit, w+tail]); wn = cat([w*wunit, wtail])
    fm = fcorr(Zc, cat([w*(1-unit), tail])/(2*Zc)); fp = fcorr(Zc, (nu+w)/(2*Zc))
    uu = nu/(2*Zc)
    re = wz @ ((fm+fp)*logr(Zc, uu)/(2*Zc)) @ wn
    im = wz @ ((fm-fp)*theta(Zc, uu)/Zc) @ wn
    return lam/(2*pi)*(re+1j*im)
ws = np.array([0.001, 0.002, 0.004, 0.008, 0.016])
sig0 = sigma_c(0.0).real
sig = np.array([sigma_c(w) for w in ws])
fit = np.linalg.lstsq(np.c_[ws**0, ws, ws**2*np.log(ws), ws**2], sig.imag/ws, rcond=None)[0]
inside = Zc[:, 0] < 1
zi = Zc[inside, 0]
static_int = wz[inside] @ (1/(zi**2+lam*lindhard(zi, 0.0)[0])**2)
C_red = pi*lam**2/8*static_int
assert abs(-fit[0]-a) < 1e-4
assert abs(fit[1]/C_red-1) < 0.02   # neglected w^3 terms of the fit
re_ratio = (sig[2].real-sig0)/(sig[1].real-sig0)
assert 3 < re_ratio < 5 and abs(sig[0].real-sig0) < 0.01*abs(sig[0].imag)

# Sigma_c(kF,0) against the RPA correlation chemical potential
def eps_c(r):
    k = kf_of(r); Q = F/(pi*k*Zc**2)
    return 12*k*k/pi*(wz @ (Zc**3*(np.log1p(Q)-Q)) @ wu)
mu_c = eps_c(rs)-rs/3*(eps_c(rs+0.01)-eps_c(rs-0.01))/0.02
sc0 = lam*kF**2/pi*(wz @ (f*logr(Zc, ug)) @ wu)
mu_pw = libxc.eval_xc('LDA_C_PW_RPA', np.array([dens]), spin=0, deriv=1)[1][0][0]
assert abs(sc0/mu_c-1) < 1e-4 and abs(sig0*kF**2/sc0-1) < 1e-5
assert abs(mu_pw/sc0-1) < 1e-2      # the library value is a parametrization

# real-axis road: loss function = pair continuum + plasmon pole
def g_real(x):
    x = np.atleast_1d(x)*1.0
    lg = np.log(np.maximum(abs(x+1), 1e-300))-np.log(np.maximum(abs(x-1), 1e-300))
    g, gp = (1-x*x)*lg+2*x, 4-2*x*lg
    big = abs(x) > 5
    g[big], gp[big] = series(x[big])
    return g, gp
re_eps = lambda z, u: 1+lam*(g_real(z-u)[0]+g_real(z+u)[0])/(8*z**3)
def kernel(z, u):
    if z < 1:
        return (1-z)/(u*(u+1-z))+(1+z)/(u*(u+1+z))
    return 2/((u+z-1)*(u+z+1))
for z, u in [(0.4, 0.3), (1.6, 1.1)]:
    ref = quad(lambda m: 1/(abs(z+m)+u)**2, -1, 1, points=[-z] if z < 1 else None)[0]
    assert abs(kernel(z, u)/ref-1) < 1e-8
z_crit = brentq(lambda z: re_eps(z, 1+z)[0], 0.05, 2, xtol=1e-14)
seg, wseg = panels(cat([[0, 1], geom(1e-9, 0.5, 27), 1-geom(1e-9, 0.5, 27)]))
def loss_moments(z):
    cuts = [0, 1-z, 1+z] if z < 1 else [z-1, z+1]
    pair = fsum = plas = 0.0
    for lo, hi in zip(cuts[:-1], cuts[1:]):
        u = lo+(hi-lo)*seg; wt = (hi-lo)*wseg
        im = lam/z**2*np.where(u < 1-z, pi*u/2, pi/(8*z)*np.maximum(1-(z-u)**2, 0))
        S = im/(re_eps(z, u)**2+im**2)/pi
        pair += wt @ (S*kernel(z, u)); fsum += wt @ (S*u)
    if z < z_crit:
        s = brentq(lambda t: re_eps(z, 1+z+np.exp(t))[0], np.log(1e-13),
                   np.log(10+2/z), xtol=1e-12)
        up = 1+z+np.exp(s)
        weight = 8*z**3/(lam*(g_real(z+up)[1]-g_real(z-up)[1])[0])
        plas = weight*kernel(z, up); fsum += weight*up
    return pair, plas, fsum
for z in (0.05, 0.3, z_crit-0.02, z_crit+0.02, 0.8, 1.5):
    assert abs(loss_moments(z)[2]*6*z*z/lam-1) < 1e-4
zr, wr = panels(cat([[0, z_crit, 1], geom(1e-3, z_crit/2, 8),
                     z_crit-geom(1e-4, z_crit/4, 9), z_crit+geom(1e-4, 0.2, 10),
                     1-geom(1e-4, 0.15, 9), 1+geom(1e-4, 1, 12), geom(2, 60, 6)]))
mom = np.array([loss_moments(z) for z in zr])
a_pair, a_plas = lam*(wr/zr) @ mom[:, 0], lam*(wr/zr) @ mom[:, 1]
assert abs(a_pair+a_plas-a) < 1e-4

# high-density limit
th, wth = panels(cat([[0], geom(1e-10, pi/2, 31)]))
J = -wth @ np.log(np.where(th < 1e-2, th**2/3+th**4/45, 1-th/np.tan(th)))
coef = J/(pi**2*kf_of(1.0)); small = slope(1e-3, G8)/1e-3
assert abs(small/coef-1) < 5e-3     # corrections are of order rs ln rs
assert 0.63 < Zqp < 0.66

print(f"rs = {rs:.1f} bohr, n = {dens:.6f} bohr^-3")
print(f"kF = {kF:.5f} 1/bohr, kF^2 = {kF**2:.5f} Ha, lam = {lam:.5f}")
print(f"EF = {kF**2/2:.5f} Ha = {kF**2/2*EV:.3f} eV")
print(f"omega_p = {np.sqrt(4*pi*dens):.5f} Ha = {np.sqrt(4*pi*dens)*EV:.3f} eV")
print(f"Sigma_x(kF) = {-kF/pi:.5f} Ha")
print(f"Sigma_c(kF,0) = {sc0:.6f} Ha = {sc0*EV:.3f} eV")
print(f"RPA eps_c = {eps_c(rs):.6f} Ha, mu_c = {mu_c:.6f} Ha")
print(f"mu_c from PW92 RPA parametrization = {mu_pw:.6f} Ha")
print(f"Sigma_xc(kF,0) = {sc0-kF/pi:.5f} Ha = {(sc0-kF/pi)*EV:.3f} eV")
print("omega/kF^2, omega (Ha), ImSigma (Ha), ImSigma/omega, ReSigma-Sigma(0) (Ha)")
for w, s in zip(ws, sig):
    print(f"  {w:.3f}  {w*kF**2:.4e}  {s.imag*kF**2:.5e}  {s.imag/w:.6f}  {(s.real-sig0)*kF**2:.3e}")
print(f"ReSigma shift ratio, omega/kF^2 0.004 over 0.002 = {re_ratio:.3f}")
print(f"a, derivative form (8-point panels) = {a:.6f}")
print(f"a, derivative form (6-point panels) = {a6:.6f}")
print(f"a, subtracted form = {a_sub:.6f}")
print(f"a, fit to finite-frequency Sigma = {-fit[0]:.6f}")
print(f"a, real axis = {a_pair+a_plas:.6f}")
print(f"  plasmon part = {a_plas:.4f} ({100*a_plas/a:.1f} %), pair part = {a_pair:.4f} ({100*a_pair/a:.1f} %)")
print(f"z_c = {z_crit:.5f}, q_c/kF = {2*z_crit:.4f}")
print(f"z times naive integrand at z=0.001 = {naive:.5f} (-lam = {-lam:.5f})")
print(f"static integral in C = {static_int:.5f}")
print(f"C kF^2 formula = {C_red:.5f}, fit = {fit[1]:.5f}; C = {C_red/kF**2:.4f} 1/Ha")
print(f"Z = 1/(1+a) = {Zqp:.4f}; linearized 1-a = {1-a:.4f}")
print(f"J = {J:.5f}, high-density a/rs = {coef:.5f} 1/bohr")
print(f"a/rs at rs=0.001 bohr = {small:.5f} 1/bohr")
for r in range(1, 7):
    ar = slope(float(r), G8)
    print(f"rs = {r} bohr: a = {ar:.4f}, Z = {1/(1+ar):.4f}")
print("OK")
```

Output:

```
rs = 4.0 bohr, n = 0.003730 bohr^-3
kF = 0.47979 1/bohr, kF^2 = 0.23020 Ha, lam = 0.66344
EF = 0.11510 Ha = 3.132 eV
omega_p = 0.21651 Ha = 5.891 eV
Sigma_x(kF) = -0.15272 Ha
Sigma_c(kF,0) = -0.053470 Ha = -1.455 eV
RPA eps_c = -0.046806 Ha, mu_c = -0.053470 Ha
mu_c from PW92 RPA parametrization = -0.053488 Ha
Sigma_xc(kF,0) = -0.20619 Ha = -5.611 eV
omega/kF^2, omega (Ha), ImSigma (Ha), ImSigma/omega, ReSigma-Sigma(0) (Ha)
  0.001  2.3020e-04  -1.31306e-04  -0.570406  1.552e-08
  0.002  4.6040e-04  -2.62501e-04  -0.570164  6.208e-08
  0.004  9.2079e-04  -5.24561e-04  -0.569685  2.482e-07
  0.008  1.8416e-03  -1.04737e-03  -0.568732  9.925e-07
  0.016  3.6832e-03  -2.08779e-03  -0.566846  3.965e-06
ReSigma shift ratio, omega/kF^2 0.004 over 0.002 = 3.999
a, derivative form (8-point panels) = 0.570648
a, derivative form (6-point panels) = 0.570648
a, subtracted form = 0.570648
a, fit to finite-frequency Sigma = 0.570648
a, real axis = 0.570648
  plasmon part = 0.3557 (62.3 %), pair part = 0.2150 (37.7 %)
z_c = 0.47269, q_c/kF = 0.9454
z times naive integrand at z=0.001 = -0.66203 (-lam = -0.66344)
static integral in C = 1.40562
C kF^2 formula = 0.24296, fit = 0.24294; C = 1.0554 1/Ha
Z = 1/(1+a) = 0.6367; linearized 1-a = 0.4294
J = 3.35334, high-density a/rs = 0.17704 1/bohr
a/rs at rs=0.001 bohr = 0.17699 1/bohr
rs = 1 bohr: a = 0.1627, Z = 0.8601
rs = 2 bohr: a = 0.3086, Z = 0.7642
rs = 3 bohr: a = 0.4436, Z = 0.6927
rs = 4 bohr: a = 0.5706, Z = 0.6367
rs = 5 bohr: a = 0.6913, Z = 0.5913
rs = 6 bohr: a = 0.8066, Z = 0.5535
OK
```
